# Spin-Torque Hopf Threshold from the Divergence of Macrospin Flow: verification in Python

```python
# Result under test: Landau-Lifshitz-Gilbert-Slonczewski flow F = dm/dt on the unit sphere,
#   S dm/dt = m x grad E + alpha S m x dm/dt + Q m x (p x m),   hbar = 1,
# has divergence  (1 + alpha^2) S div F = -alpha Lap E - 2 Q m.p  for any energy E and polarizer p.
# An equilibrium m0 therefore has a Hopf point at Q = -alpha Lap E(m0) / (2 m0.p),
# provided the Jacobian determinant is positive and the trace crosses zero with nonzero speed.
# m: unit moment, S: total spin in hbar, alpha: damping, p: unit polarizer direction,
# Q = eta hbar I / (2 e): drive in eV, eta: torque efficiency, I: current, Lap: sphere Laplacian.
# Inside the program time is measured in units of hbar S / eV, so that S drops out.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve

EYE = np.eye(3)
Z = np.array([0.0, 0.0, 1.0])


def unit(v):
    return v / np.sqrt(v @ v)


def cross_matrix(m):
    return np.array([[0.0, -m[2], m[1]], [m[2], 0.0, -m[0]], [-m[1], m[0], 0.0]])


# Energy model: m.A.m/2 + c4 (n.m)^4 - b.m, parameters (A, c4, n, b)
def energy(m, par):
    A, c4, n, b = par
    return 0.5 * m @ A @ m + c4 * (n @ m) ** 4 - b @ m


def gradient(m, par):
    A, c4, n, b = par
    return A @ m + 4 * c4 * (n @ m) ** 3 * n - b


def sphere_hessian(m, par):
    A, c4, n, b = par
    proj = EYE - np.outer(m, m)
    second = A + 12 * c4 * (n @ m) ** 2 * np.outer(n, n)
    return proj @ second @ proj - (m @ gradient(m, par)) * proj


def laplacian(m, par):
    return np.trace(sphere_hessian(m, par))


def flow(m, par, p, alpha, Q, eff=None, field_like=0.0):
    """Solve the implicit equation of motion for dm/dt."""
    mx = cross_matrix(m)
    mxp = mx @ p
    strength = Q if eff is None else Q * eff(m @ p)
    torque = mx @ gradient(m, par) - strength * (mx @ mxp) + field_like * Q * mxp
    return np.linalg.solve(EYE - alpha * mx, torque)


def tangent_basis(m):
    e1 = unit(np.cross(m, EYE[np.argmin(np.abs(m))]))
    return e1, np.cross(m, e1)


def jacobian(m, *args, **kw):
    """Finite-difference Jacobian of the flow at an equilibrium."""
    h, basis = 1e-5, tangent_basis(m)
    cols = [(flow(unit(m + h * e), *args, **kw) - flow(unit(m - h * e), *args, **kw)) / (2 * h)
            for e in basis]
    return np.array([[e @ c for c in cols] for e in basis])


def trace_det_formula(m, par, p, alpha, Q):
    H = sphere_hessian(m, par)
    det_h = 0.5 * (np.trace(H) ** 2 - np.trace(H @ H))
    u = m @ p
    return ((-alpha * np.trace(H) - 2 * Q * u) / (1 + alpha**2),
            (det_h + Q**2 * u**2) / (1 + alpha**2))


# ---- Symbolic test: arbitrary energy function, arbitrary polarizer
th, ph, al, q, px, py, pz = sp.symbols("theta phi alpha Q p_x p_y p_z", real=True)
E = sp.Function("E")(th, ph)
s, c = sp.sin(th), sp.cos(th)
p_th = px * c * sp.cos(ph) + py * c * sp.sin(ph) - pz * s
p_ph = -px * sp.sin(ph) + py * sp.cos(ph)
u_sym = px * s * sp.cos(ph) + py * s * sp.sin(ph) + pz * c
torque_sym = sp.Matrix([-E.diff(ph) / s + q * p_th, E.diff(th) + q * p_ph])
F_sym = sp.Matrix([[1, al], [-al, 1]]).inv() * torque_sym
div_sym = (s * F_sym[0]).diff(th) / s + F_sym[1].diff(ph) / s
lap_sym = (s * E.diff(th)).diff(th) / s + E.diff(ph, 2) / s**2
residual = (1 + al**2) * div_sym + al * lap_sym + 2 * q * u_sym
assert sp.simplify(sp.expand(sp.simplify(residual))) == 0

# ---- Flux through a finite cap against the integrated divergence, with extensions
rng = np.random.default_rng(4)


def random_energy():
    A = rng.normal(size=(3, 3))
    return A + A.T, rng.normal(), unit(rng.normal(size=3)), rng.normal(size=3)


par = random_energy()
m_test = unit(rng.normal(size=3))
fd_grad = np.array([(energy(m_test + 1e-5 * e, par) - energy(m_test - 1e-5 * e, par)) / 2e-5
                    for e in EYE])
assert np.allclose(fd_grad, gradient(m_test, par), atol=1e-7)

axis, p_rand = unit(rng.normal(size=3)), unit(rng.normal(size=3))
e1, e2 = tangent_basis(axis)
half, a_t, Q_t = 0.8, 0.3, 0.7
azimuths = 2 * np.pi * np.arange(40) / 40
nodes, weights = np.polynomial.legendre.leggauss(20)
for k, b_fl in [(0.0, 0.0), (0.4, 0.5)]:
    eff_t = lambda u, k=k: 1 / (1 + k * u)
    flux = area_sum = 0.0
    for f in azimuths:
        side = np.cos(f) * e1 + np.sin(f) * e2
        edge = np.cos(half) * axis + np.sin(half) * side
        normal = -np.sin(half) * axis + np.cos(half) * side
        flux += normal @ flow(edge, par, p_rand, a_t, Q_t, eff_t, b_fl) * np.sin(half)
        for x, w in zip(nodes, weights):
            t = half * (x + 1) / 2
            m = np.cos(t) * axis + np.sin(t) * side
            u = m @ p_rand
            g, dg = eff_t(u), -k / (1 + k * u) ** 2
            div = -a_t * laplacian(m, par) + Q_t * (-2 * g * u + dg * (1 - u * u))
            div += 2 * a_t * b_fl * Q_t * u
            area_sum += w * half / 2 * np.sin(t) * div / (1 + a_t**2)
    assert abs(flux - area_sum) < 1e-8 * (1 + abs(flux))

# ---- Trace and determinant at generic equilibria, made by choosing the applied field
for _ in range(6):
    A, c4, n, b = random_energy()
    m, p_r = unit(rng.normal(size=3)), unit(rng.normal(size=3))
    g0 = gradient(m, (A, c4, n, b))
    g0 = g0 - (g0 @ m) * m
    par_r = (A, c4, n, b + g0 - Q_t * np.cross(m, p_r))
    assert np.linalg.norm(flow(m, par_r, p_r, a_t, Q_t)) < 1e-11
    J = jacobian(m, par_r, p_r, a_t, Q_t)
    tr_f, det_f = trace_det_formula(m, par_r, p_r, a_t, Q_t)
    assert abs(np.trace(J) - tr_f) < 1e-6 * (1 + abs(tr_f))
    assert abs(np.linalg.det(J) - det_f) < 1e-6 * (1 + abs(det_f))

# ---- Worked example: rough values in the regime of a perpendicular CoFeB/MgO junction
eV, hbar, e_ch = const.e, const.hbar, const.e
diameter, thickness, mu0_Ms = 40e-9, 1.5e-9, 1.2
E1, E2, E_in = 1.4, 0.1, 0.1            # eV: E1 sin^2 + E2 sin^4 + E_in m_y^2
B_stray, alpha, eta, temperature = 0.010, 0.01, 0.6, 300.0
tilt, azim = np.radians(20.0), np.radians(45.0)
p = np.array([np.sin(tilt) * np.cos(azim), np.sin(tilt) * np.sin(azim), np.cos(tilt)])
area = np.pi * diameter**2 / 4
volume = area * thickness
moment = mu0_Ms / const.mu_0 * volume
spin = moment / (2 * const.physical_constants["Bohr magneton"][0])   # g factor 2
time_unit = hbar * spin / eV
E_field = moment * B_stray / eV
kT = const.k * temperature / eV
device = (np.diag([0.0, 2 * E_in, -2 * (E1 + 2 * E2)]), E2, Z, E_field * Z)


def current(Q):
    return 2 * e_ch * Q * eV / (eta * hbar)


def near_south(x):
    return unit(np.array([x[0], x[1], -1.0]))


def equilibrium(Q, **kw):
    x = fsolve(lambda x: flow(near_south(x), device, p, alpha, Q, **kw)[:2], [0.0, 0.0], xtol=1e-11)
    m = near_south(x)
    assert np.linalg.norm(flow(m, device, p, alpha, Q, **kw)) < 1e-9
    return m


def numerical_trace(Q, **kw):
    return np.trace(jacobian(equilibrium(Q, **kw), device, p, alpha, Q, **kw))


lap_south = laplacian(-Z, device)
assert abs(lap_south - (4 * E1 + 2 * E_in - 2 * E_field)) < 1e-12
Q_simple = alpha * lap_south / (2 * p[2])


def numerical_hopf(**kw):
    return brentq(lambda Q: numerical_trace(Q, **kw), 0.5 * Q_simple, 1.6 * Q_simple, xtol=1e-12)


def hopf_equations(x):
    m, Q = near_south(x), x[2] * Q_simple
    g = gradient(m, device)
    balance = g - (g @ m) * m - Q * np.cross(m, p)
    return [balance[0], balance[1], (alpha * laplacian(m, device) + 2 * Q * (m @ p)) / alpha]


root = fsolve(hopf_equations, [0.0, 0.0, 1.0], xtol=1e-12)
Q_hopf, m_hopf = root[2] * Q_simple, near_south(root)
Q_numeric = numerical_hopf()
assert abs(Q_numeric / Q_hopf - 1) < 1e-6
tr_h, det_h = trace_det_formula(m_hopf, device, p, alpha, Q_hopf)
eig = np.linalg.eigvals(jacobian(m_hopf, device, p, alpha, Q_hopf))
assert det_h > 0 and abs(np.max(eig.imag) - np.sqrt(det_h)) < 1e-6
slope = (numerical_trace(1.01 * Q_hopf) - numerical_trace(0.99 * Q_hopf)) / (0.02 * Q_hopf)
assert slope > 0.1
frequency = np.sqrt(det_h) / (2 * np.pi * time_unit)


# ---- Time integration: linear growth over whole periods, then large-angle runs
def run(m_start, Q, duration, rtol, atol):
    out = solve_ivp(lambda t, m: flow(m, device, p, alpha, Q), (0, duration), m_start,
                    method="DOP853", rtol=rtol, atol=atol)
    assert out.success
    return out


gains = []
for factor in (0.9, 1.1):
    Q = factor * Q_hopf
    m0 = equilibrium(Q)
    tr, det = trace_det_formula(m0, device, p, alpha, Q)
    duration = 20 * 2 * np.pi / np.sqrt(det - tr**2 / 4)
    start = unit(m0 + 1e-4 * tangent_basis(m0)[0])
    shift = run(start, Q, duration, 1e-11, 1e-14).y[:, -1] - m0
    expected = np.exp(tr * duration / 2) * (start - m0)
    assert np.linalg.norm(shift - expected) < 2e-3 * np.linalg.norm(expected)
    gains.append(np.linalg.norm(shift) / np.linalg.norm(start - m0))
assert gains[0] < 1 < gains[1]

start_angle = np.sqrt(kT / E1)
final_mz, run_length = [], 1500.0
for factor in (0.9, 1.2):
    Q = factor * Q_hopf
    m0 = equilibrium(Q)
    start = np.cos(start_angle) * m0 + np.sin(start_angle) * tangent_basis(m0)[0]
    out = run(start, Q, run_length, 1e-8, 1e-10)
    final_mz.append(out.y[2, -1])
    if factor < 1:
        assert np.linalg.norm(out.y[:, -1] - m0) < 0.2 * start_angle
    else:
        assert out.y[2, -1] > 0.9
        crossing_time = out.t[np.argmax(out.y[2] > 0)] * time_unit

# ---- Polarizer orthogonal to a uniaxial easy axis: fold instead of Hopf
uniaxial = (np.diag([0.0, 0.0, -2 * E1]), 0.0, Z, np.zeros(3))
p_side = np.array([0.0, 1.0, 0.0])


def side_jacobian(angle, damping):
    m = np.array([np.sin(angle), 0.0, np.cos(angle)])
    Q = -E1 * np.sin(2 * angle)
    assert np.linalg.norm(flow(m, uniaxial, p_side, damping, Q)) < 1e-12
    return jacobian(m, uniaxial, p_side, damping, Q)


for damping in (0.01, 0.1):
    fold_angle = brentq(lambda a: np.linalg.det(side_jacobian(a, damping)), 0.5, 1.0)
    Q_fold = E1 * np.sin(2 * fold_angle)
    assert abs(fold_angle - np.pi / 4) < 1e-6 and abs(Q_fold / E1 - 1) < 1e-9
    for a in np.linspace(0.0, fold_angle, 12):
        assert np.trace(side_jacobian(a, damping)) < 0


# ---- Axial case: what follows onset, and the effective potential E - Q u / alpha
def axial_rate(cz, ratio, Q):
    par_a = (np.diag([0.0, 0.0, -2 * E1 * (1 + 2 * ratio)]), ratio * E1, Z, np.zeros(3))
    m = np.array([np.sqrt(1 - cz * cz), 0.0, cz])
    h = 1e-5
    pot = [energy(np.array([np.sqrt(1 - x * x), 0.0, x]), par_a) - Q * x / alpha
           for x in (cz - h, cz + h)]
    rate = flow(m, par_a, Z, alpha, Q)[2]
    predicted = -alpha * (1 - cz * cz) * (pot[1] - pot[0]) / (2 * h) / (1 + alpha**2)
    assert abs(rate - predicted) < 1e-8
    return rate


Q_axial = 1.02 * 2 * alpha * E1
grid = np.linspace(-0.999, 0.999, 400)
for ratio in (0.10, 0.24):
    assert min(axial_rate(x, ratio, Q_axial) for x in grid) > 0
assert axial_rate(-0.999, 0.4, Q_axial) > 0 > axial_rate(-0.9, 0.4, Q_axial)
cycle_mz = brentq(lambda x: axial_rate(x, 0.4, Q_axial), -0.999, -0.9)
# close to the dividing ratio 1/4 the sign of the small-angle correction must change
Q_edge = 2 * alpha * E1
assert axial_rate(-0.999, 0.24, Q_edge) > 0 > axial_rate(-0.999, 0.26, Q_edge)

# ---- Sizes of neglected effects
P2, u_start = eta**2, -p[2]
mtj_eff = lambda u: (1 + P2 * u_start) / (1 + P2 * u)
change_eff = numerical_hopf(eff=mtj_eff) / Q_numeric - 1
change_fl = numerical_hopf(field_like=0.2) / Q_numeric - 1
cgrid = np.linspace(-1, 1, 20001)


def axial_barrier(fraction):
    drive = fraction * (2 * E1 - E_field)
    x = 1 - cgrid**2
    V = E1 * x + E2 * x**2 - (E_field + drive) * cgrid
    return V.max() - V[0]


barrier = axial_barrier(0.0)
attempt, pulse = 1e-9, 1e-6
thermal_fraction = brentq(lambda f: axial_barrier(f) - kT * np.log(pulse / attempt), 0.0, 0.99)
I_hopf = current(Q_hopf)
exchange, RA, oxide, k_heat, vcma = 15e-12, 10e-12, 1e-9, 10.0, 50e-15
wall = np.pi * np.sqrt(exchange * volume / (E1 * eV))
density = I_hopf / area
voltage = density * RA
oxide_field = voltage / oxide
breakdown = 1e9
assert oxide_field < breakdown
dE_vcma = vcma * oxide_field * area / eV
heating = I_hopf * voltage / (4 * k_heat * diameter / 2)
oersted = const.mu_0 * I_hopf / (np.pi * diameter)

print(f"diameter = {diameter*1e9:.0f} nm, thickness = {thickness*1e9:.1f} nm")
print(f"mu0 Ms = {mu0_Ms:.1f} T, stray field along +z = {B_stray*1e3:.0f} mT")
print(f"E1 = {E1:.2f} eV, E2 = {E2:.2f} eV, in-plane E_in = {E_in:.2f} eV")
print(f"damping alpha = {alpha:.3f}, efficiency eta = {eta:.2f}")
print(f"polarizer tilt = {np.degrees(tilt):.0f} deg, azimuth = {np.degrees(azim):.0f} deg")
print(f"polarizer p = ({p[0]:.4f}, {p[1]:.4f}, {p[2]:.4f})")
print(f"total spin S = {spin:.3e} hbar")
print(f"time unit hbar S/eV = {time_unit*1e9:.4f} ns")
print(f"field energy moment*B = {E_field:.4f} eV")
print(f"Laplacian part 4 E1 = {4*E1:.4f} eV")
print(f"Laplacian part 2 E_in = {2*E_in:.4f} eV")
print(f"Laplacian part -2 moment*B = {-2*E_field:.4f} eV")
print(f"Laplacian of E at -z = {lap_south:.4f} eV")
print(f"Hopf drive, equilibrium kept at -z = {Q_simple:.6f} eV")
print(f"Hopf drive, shifted equilibrium = {Q_hopf:.6f} eV")
print(f"Hopf drive, numerical Jacobian = {Q_numeric:.6f} eV")
print(f"relative shift from moving equilibrium = {Q_hopf/Q_simple-1:.2e}")
print(f"equilibrium tilt from -z at Hopf = {np.degrees(np.arccos(-m_hopf[2])):.3f} deg")
print(f"Hopf current = {I_hopf*1e6:.2f} uA")
print(f"Hopf current = {I_hopf/const.physical_constants['atomic unit of current'][0]:.3e} a.u.")
print(f"Hopf frequency = {frequency/1e9:.3f} GHz")
print(f"d(trace)/dQ at Hopf = {slope:.3f} (time unit x eV)^-1")
print(f"amplitude gain, 20 periods, 0.9 I_H = {gains[0]:.4f}")
print(f"amplitude gain, 20 periods, 1.1 I_H = {gains[1]:.4f}")
print(f"start angle sqrt(kT/E1) = {np.degrees(start_angle):.2f} deg")
print(f"run length = {run_length*time_unit*1e9:.1f} ns")
print(f"final m_z at 0.9 I_H = {final_mz[0]:.4f}")
print(f"final m_z at 1.2 I_H = {final_mz[1]:.4f}")
print(f"first m_z > 0 at 1.2 I_H = {crossing_time*1e9:.1f} ns")
print(f"orthogonal p, uniaxial: fold angle = {np.degrees(fold_angle):.2f} deg")
print(f"orthogonal p, uniaxial: fold drive = {Q_fold:.4f} eV")
print(f"orthogonal p, uniaxial: fold current = {current(Q_fold)*1e6:.0f} uA")
print(f"axial, E2/E1 = 0.4, 1.02 threshold: cycle m_z = {cycle_mz:.4f}")
print("Neglected effects (rough inputs)")
print(f"angle-dependent efficiency: threshold change = {100*change_eff:.2f} %")
print(f"field-like ratio 0.2: threshold change = {100*change_fl:.3f} %")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"zero-current barrier (axial path) = {barrier:.3f} eV = {barrier/kT:.1f} kT")
print(f"attempt time = {attempt*1e9:.0f} ns, pulse = {pulse*1e9:.0f} ns")
print(f"thermal switching current / threshold = {thermal_fraction:.3f}")
print(f"exchange stiffness = {exchange*1e12:.0f} pJ/m, wall width = {wall*1e9:.1f} nm")
print(f"current density = {density/1e10:.2f} MA/cm2")
print(f"resistance-area = {RA*1e12:.0f} ohm um2, voltage = {voltage:.3f} V")
print(f"oxide = {oxide*1e9:.0f} nm, oxide field = {oxide_field/1e8:.2f} MV/cm")
print(f"rough breakdown field = {breakdown/1e8:.0f} MV/cm")
print(f"voltage-anisotropy coefficient = {vcma*1e15:.0f} fJ/(V m)")
print(f"voltage change of E1 = {dE_vcma:.4f} eV")
print(f"voltage-anisotropy threshold change = +/-{400*dE_vcma/lap_south:.1f} %")
print(f"heat conductivity = {k_heat:.0f} W/(m K), heating = {heating:.1f} K")
print(f"Oersted field at the rim = {oersted*1e3:.3f} mT")
print("every check passed")
```

Output:

```
diameter = 40 nm, thickness = 1.5 nm
mu0 Ms = 1.2 T, stray field along +z = 10 mT
E1 = 1.40 eV, E2 = 0.10 eV, in-plane E_in = 0.10 eV
damping alpha = 0.010, efficiency eta = 0.60
polarizer tilt = 20 deg, azimuth = 45 deg
polarizer p = (0.2418, 0.2418, 0.9397)
total spin S = 9.705e+04 hbar
time unit hbar S/eV = 0.0639 ns
field energy moment*B = 0.1123 eV
Laplacian part 4 E1 = 5.6000 eV
Laplacian part 2 E_in = 0.2000 eV
Laplacian part -2 moment*B = -0.2247 eV
Laplacian of E at -z = 5.5753 eV
Hopf drive, equilibrium kept at -z = 0.029666 eV
Hopf drive, shifted equilibrium = 0.029666 eV
Hopf drive, numerical Jacobian = 0.029666 eV
relative shift from moving equilibrium = 2.43e-05
equilibrium tilt from -z at Hopf = 0.209 deg
Hopf current = 24.07 uA
Hopf current = 3.634e-03 a.u.
Hopf frequency = 6.941 GHz
d(trace)/dQ at Hopf = 1.879 (time unit x eV)^-1
amplitude gain, 20 periods, 0.9 I_H = 0.8819
amplitude gain, 20 periods, 1.1 I_H = 1.1340
start angle sqrt(kT/E1) = 7.79 deg
run length = 95.8 ns
final m_z at 0.9 I_H = -1.0000
final m_z at 1.2 I_H = 1.0000
first m_z > 0 at 1.2 I_H = 19.1 ns
orthogonal p, uniaxial: fold angle = 45.00 deg
orthogonal p, uniaxial: fold drive = 1.4000 eV
orthogonal p, uniaxial: fold current = 1136 uA
axial, E2/E1 = 0.4, 1.02 threshold: cycle m_z = -0.9605
Neglected effects (rough inputs)
angle-dependent efficiency: threshold change = 3.51 %
field-like ratio 0.2: threshold change = 0.174 %
temperature = 300 K, kT = 0.02585 eV
zero-current barrier (axial path) = 1.390 eV = 53.8 kT
attempt time = 1 ns, pulse = 1000 ns
thermal switching current / threshold = 0.664
exchange stiffness = 15 pJ/m, wall width = 35.3 nm
current density = 1.92 MA/cm2
resistance-area = 10 ohm um2, voltage = 0.192 V
oxide = 1 nm, oxide field = 1.92 MV/cm
rough breakdown field = 10 MV/cm
voltage-anisotropy coefficient = 50 fJ/(V m)
voltage change of E1 = 0.0751 eV
voltage-anisotropy threshold change = +/-5.4 %
heat conductivity = 10 W/(m K), heating = 5.8 K
Oersted field at the rim = 0.241 mT
every check passed
```
